Lecturer: Here are three values for a trion in a carbon nanotube, made up for this exercise and rounded as data are. The exciton binding energy is X = 300 ± 6 meV. Removing one electron from the trion, leaving the exciton, costs Δ = 36 ± 2 meV. The root-mean-square electron–hole distance in the exciton is ℓ = 0.80 ± 0.04 nm. The errors are independent standard deviations. Find the electron mass and the interaction strengths.

Student: Strengths of what? You haven't given me a model.

Lecturer: Take the tube as an infinite line, with an infinitely heavy hole at the origin. Two electrons of mass m in one parabolic band form a spin singlet, so their wave function ψ(x₁,x₂) is symmetric. They feel contact forces with strengths g, u > 0:

H = −(ħ²/2m)(∂₁² + ∂₂²) − g[δ(x₁) + δ(x₂)] + uδ(x₁ − x₂).

One electron binds in the state exp(−|x|/a), with a = ħ²/(mg), X = mg²/(2ħ²) and ℓ² = a²/2. Therefore

m = ħ²/(4Xℓ²),  g = 2√2 Xℓ.  (1)

Student: And the charges are equal in size, so u = g. Finished.

Lecturer: The model leaves them independent, so let Δ decide. Define the effective charge Z = g/u and λ = 1/Z. With lengths in units of a and energies in units of 2X, the Hamiltonian is

h = −½(∂₁² + ∂₂²) − δ(x₁) − δ(x₂) + λδ(x₁ − x₂).

The trion level ε lies below the threshold −1/2, which is an exciton plus an electron at rest:

ε = −κ²/2,  κ² = 1 + r,  r = Δ/X.

So the ratio r depends on Z alone. The data give r = 0.120.

Student: Then I would expand in λ and invert the series.

Lecturer: Try it. Besides the bound state exp(−|x|) at −1/2, one electron has, for each k > 0, two states at energy k²/2: the even (k cos kx − sin k|x|)/√(π(1 + k²)) and the odd (sin kx)/√π. Zeroth order gives ε = −1, and the first-order coefficient is ∫exp(−4|x|)dx = 1/2.

In second order the repulsion couples the ground state to a pair χ, χ′ through ∫χχ′exp(−2|x|)dx. Write P = [4 + (k − p)²][4 + (k + p)²] and S = 2 + k² + p². The nonzero elements and their excitation energies are

bound–even: 4k/[(9 + k²)√(π(1 + k²))], energy (1 + k²)/2;
even–even: 4kpS/[πP√((1 + k²)(1 + p²))], energy S/2;
odd–odd: 8kp/(πP), energy S/2.

Square each, divide by its energy, integrate over positive wave numbers, and count the first twice, once per electron. For α, β with positive real parts,

∫₀^∞ p²dp/[(p² + α²)²(p² + β²)²] = π/[4αβ(α + β)³].

With α = 1, β = 3 the first contribution is 1/12. In the second, split S/[(1 + k²)(1 + p²)] into 1/(1 + k²) + 1/(1 + p²), whose integrals are equal, and take α, β = 2 ± ik:

(1/4π)∫₀^∞ k²dk/[(1 + k²)(4 + k²)] = 1/24.

In the third, integrate over the polar angle of (k,p) and put S = 2w²:

(1/4π)∫₁^∞ (w² − 1)²dw/[w⁴(w² + 1)] = 1/4 − 2/(3π).

The sum is b = 3/8 − 2/(3π), so ε = −1 + λ/2 − bλ² + O(λ³). In units of m·u²/ħ² the energy is E = Z²ε, or

E = −Z² + Z/2 − (3/8 − 2/(3π)) + O(1/Z).  (2)

Student: Then r = 1 − λ + 2bλ². At first order I get Z = 1.14. But the full quadratic never falls below 1 − 1/(8b) = 0.232, and our r is smaller. There is no real root. The data refute your model!

Lecturer: They are beyond the reach of the truncated series. Solve without it. Fourier transform each coordinate with ∫dx exp(−ikx). Let F(k) be twice the transform of ψ(x,0), and G(q) be 2λ times that of ψ(x,x). The Schrödinger equation for the transform φ of ψ becomes

φ(k₁,k₂) = [F(k₁) + F(k₂) − G(k₁ + k₂)]/(k₁² + k₂² − 2ε).  (3)

Student: That's circular. F and G contain the unknown ψ.

Lecturer: It closes. By their definitions, F(k) = (1/π)∫φ(k,p)dp and ZG(q) = (1/π)∫φ(p,q − p)dp, over the whole line. Insert (3) and do the integrals in which F or G is a constant factor. Two one-dimensional integral equations remain,

AF = −BG,  (Z + D)G = 2BᵀF,

where Bᵀ is the transpose of B and

(AF)(k) = [1 − 1/√(k² + κ²)]F(k) − (1/π)∫F(p)dp/(k² + p² + κ²),
(BG)(k) = (1/π)∫G(q)dq/[k² + (q − k)² + κ²],
(DG)(q) = G(q)/√(q² + 2κ²).

For 0 < r < 1 the operator A is invertible: a solution of AF = 0 would be a bound state at λ = 0 between −1 and −1/2, and there is none. Eliminating F gives

ZG = −(2BᵀA⁻¹B + D)G.  (4)

The data fix κ and hence the operator on the right. The unknown Z is its eigenvalue.

Student: An operator has many eigenvalues. Which is mine?

Lecturer: A positive one, and there is at most one. At λ = 0 a single level lies below threshold, and repulsion raises levels, so no second one appears. The ground state is nodeless, and for normalized ψ the Hellmann–Feynman theorem gives

dε/dλ = C = ∫|ψ(x,x)|²dx > 0.  (5)

Thus r falls strictly as λ grows, and one r fixes one Z.

The nodeless state is even under inversion, so F and G are even and the integrals fold onto k ≥ 0. Put k = 0.3 sinh t and use the trapezoidal rule with 25 nodes, spaced by 0.3 from t = 0. Then (4) is a matrix problem with positive eigenvalue Z = 0.662. Its eigenvector, put into (3) and normalized, gives C = 0.123.

Student: So u exceeds g, and my first-order answer was on the wrong side of 1. How much repulsion can the trion stand?

Lecturer: Binding ends at the critical charge Zc, where E = −Z²/2, that is, κ = 1. For small k and r the square bracket in A is (k² + r)/2 to leading order. So F has a peak proportional to 1/(k² + r), which at fixed area becomes a multiple of δ(k) as r → 0. Our node at k = 0 carries that weight, so we may set κ = 1 in the matrix. Its positive eigenvalue is

Zc = 0.3724.

A finer and longer grid changes Z and Zc by less than 1 × 10⁻⁴.

Student: But Z comes out of a matrix. How do I carry errors through that?

Lecturer: With (5). Since ε = −(1 + r)/2 and λ = 1/Z, it says dZ/dr = Z²/(2C). Define the sensitivity

s = (r/Z)dZ/dr = rZ/(2C) = 0.322.

Take logarithmic differentials of r = Δ/X, of (1) and of u = g/Z. To first order in the errors,

dZ/Z = s(dΔ/Δ − dX/X),
dm/m = −dX/X − 2dℓ/ℓ,
dg/g = dX/X + dℓ/ℓ,
du/u = (1 + s)dX/X − s dΔ/Δ + dℓ/ℓ.

The data errors are independent, so the terms in each line add in quadrature. With mₑ the free-electron mass,

Z = 0.662 ± 0.013,
m = (0.099 ± 0.010) mₑ,
g = 0.68 ± 0.04 eV nm,
u = 1.03 ± 0.06 eV nm.

Student: That looks wrong. You know g to 5.4% and u to 5.9%, yet their ratio to 1.9%?

Lecturer: Their errors are correlated. The error of ℓ supplies most of the variance of each, but it rescales both by the same factor and cancels in Z.

Student: And you linearized again, just after a series let me down.

Lecturer: Then check it. The standard deviation of r is 0.0071. Solving (4) at r minus and plus that amount gives Z = 0.649 and 0.674. Each shift agrees in size with the linear estimate to within a tenth of that estimate.

Student: At least Z is well above Zc. Doesn't that confirm the model?

Lecturer: No. As Z rises from Zc to infinity, r rises continuously from 0 to 1. Any positive X and ℓ with 0 < Δ < X therefore yield one set m, g, u, and it has Z > Zc by construction. A value Δ > X would have excluded the model. These three values determine its three parameters, and testing it further takes a fourth.